# Field-Ionisation Lifetime of a Quantum Well by Exterior Complex Scaling

A quantum-well electroabsorption modulator absorbs light in thin semiconductor wells under a strong electric field. The absorbed photon leaves an electron in a well whose potential, tilted by the field, falls below the electron's energy some nanometres away. The electron can tunnel out, so its level has a finite lifetime. How can that lifetime be computed with square-integrable basis functions, when the escaping wave is not square integrable?

## A resonance found with one function

Take first a particle on top of a parabolic barrier, in units with $\hbar=m=\omega=1$:

$$H=\tfrac12p^2-\tfrac12x^2 .$$

A decaying state has a complex energy $E=E_r-i\Gamma/2$. Its time factor $e^{-iEt}$ makes the probability fall as $e^{-\Gamma t}$.

Replace $x$ by $qx$ with $q=e^{i\theta}$. Since $p=-i\,d/dx$ becomes $p/q$,

$$H(\theta)=q^{-2}T-q^{2}U,\qquad T=\tfrac12p^2,\quad U=\tfrac12x^2 .$$

Use one normalised function, $\varphi_0=\pi^{-1/4}e^{-x^2/2}$. From $\varphi_0'=-x\varphi_0$ and $\int x^2\varphi_0^2dx=\tfrac12$, both $T_{00}$ and $U_{00}$ equal $\tfrac14$. Hence

$$E(\theta)=\tfrac14\left(e^{-2i\theta}-e^{2i\theta}\right)=-\tfrac i2\sin2\theta,\qquad \frac{dE}{d\theta}=-i\cos2\theta .$$

At $\theta=0$ there is no width. The estimate is stationary at $\theta=\pi/4$, where $E=-i/2$. This is exact: for $\psi=e^{ix^2/2}$, which moves outward on both sides, $\psi''=(i-x^2)\psi$, so $H\psi=-\tfrac12(i-x^2)\psi-\tfrac12x^2\psi=-\tfrac i2\psi$. Under $x\to e^{i\pi/4}x$ this non-normalisable wave becomes $e^{-x^2/2}$, our basis function.

Now enlarge the basis by $\varphi_2=(2x^2-1)\varphi_0/\sqrt2$. The oscillator operator $T+U$ has the eigenvalues $\tfrac12$ and $\tfrac52$ on these functions, and $x^2\varphi_0=(\varphi_0+\sqrt2\varphi_2)/2$. Thus $U_{02}=\sqrt2/4$ and $T_{02}=-\sqrt2/4$, because $T+U$ is diagonal; the oscillator's equal mean kinetic and potential energies give $T_{22}=U_{22}=\tfrac54$. With $s=\sin2\theta$ and $g=\cos2\theta$,

$$H(\theta)=\begin{pmatrix}-\tfrac i2s&-g/\sqrt2\\-g/\sqrt2&-\tfrac{5i}2s\end{pmatrix}.$$

The mean of the diagonal is $-\tfrac{3i}2s$ and half its difference is $is$. The eigenvalue that joins $-i/2$ at $g=0$ is therefore, using $s^2=1-g^2$,

$$E=-\tfrac{3i}2\sqrt{1-g^2}+i\sqrt{1-\tfrac32g^2}.$$

Expand both roots through $g^4$:

$$E=i\left[-\tfrac32+\tfrac34g^2+\tfrac3{16}g^4+1-\tfrac34g^2-\tfrac9{32}g^4\right]+\dots=-\tfrac i2-\tfrac{3i}{32}g^4+\dots$$

One function gave $-\tfrac i2\sqrt{1-g^2}=-\tfrac i2+\tfrac i4g^2+\dots$. The second function removes the quadratic dependence on the angle: the stationary point widens into a plateau. A resonance is recognised by this behaviour in both variables, angle and basis size.

## The tilted square well

The electron obeys

$$H=-C\frac{d^2}{dx^2}+V(x)-Fx,\qquad C=\frac{\hbar^2}{2m},$$

with $V=0$ for $|x|<L/2$ and $V=V_0$ outside. The force $F>0$ points to positive $x$; one effective mass $m$ is used throughout.

A parabola can be evaluated at $e^{i\theta}x$. A square well cannot: its jump has no analytic continuation. We therefore leave $x$ real up to a hinge $R\ge L/2$ and rotate only beyond it:

$$z=R+yq,\qquad y=x-R>0,\quad q=e^{i\theta}.$$

There the potential is $V_0-Fz$, which is analytic.

**Outgoing wave.** In a region of constant $V$ set $\beta=(F/C)^{1/3}$ and $\xi=-\beta[x+(E-V)/F]$. The Schrödinger equation reads $\psi''=-(F/C)[x+(E-V)/F]\psi=\beta^2\xi\psi$. Since $d^2/dx^2=\beta^2d^2/d\xi^2$, this is Airy's equation $\psi_{\xi\xi}=\xi\psi$. Far downhill, with $\sigma=-\xi$ and $\zeta=\tfrac23\sigma^{3/2}$,

$$\mathrm{Ai}\approx\frac{\sin(\zeta+\pi/4)}{\sqrt\pi\,\sigma^{1/4}},\qquad \mathrm{Bi}\approx\frac{\cos(\zeta+\pi/4)}{\sqrt\pi\,\sigma^{1/4}} .$$

So $\mathrm{Bi}+i\mathrm{Ai}\propto e^{i\zeta}$ is outgoing, as $\zeta$ grows with $x$. On the rotated ray $\sigma\approx re^{i\theta}$, with $r=\beta y$, and

$$|e^{i\zeta}|\approx\exp\left[-\tfrac23r^{3/2}\sin\tfrac{3\theta}2\right]$$

to leading order in $r$. The outgoing wave decays for $0<\theta<2\pi/3$, while the independent solution grows. Square integrability on the ray thus selects the outgoing wave whatever $\theta$ and $R$ are, so the eigenvalues depend on neither.

**Independent pole condition.** Uphill, the decaying solution is $\mathrm{Ai}$. Carry $\psi$ and $\psi_\xi$ continuously across both edges. If $\psi=a\mathrm{Ai}+b\mathrm{Bi}$ beyond an edge, the Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\mathrm{Bi}=1/\pi$ gives

$$a=\pi(\psi\mathrm{Bi}'-\psi_\xi\mathrm{Bi}),\qquad b=\pi(\psi_\xi\mathrm{Ai}-\psi\mathrm{Ai}').$$

An outgoing wave has $a=ib$ on the downhill side. The resonances are the roots of $a-ib=0$, with no basis or angle involved.

## Matrices and stationarity

Multiply the equation by a basis function $\varphi_i$, without complex conjugation, and integrate along the contour. Beyond $R$, $dz=q\,dx$ and $d/dz=q^{-1}d/dx$. Integration by parts gives $Hc=ESc$ with

$$H_{ij}=\int\left[\frac Cq\varphi_i'\varphi_j'+q(V-Fz)\varphi_i\varphi_j\right]dx,\qquad S_{ij}=\int q\varphi_i\varphi_j\,dx,$$

where $q=1$ before the hinge. The functions are real, continuous, and zero at the ends of the box. The boundary terms at $R$ cancel when $d\psi/dz$ is continuous, so $d\psi/dx$ jumps by the factor $q$.

We take $0<\theta<\pi/2$. For a trial function, the kinetic terms then have phases $0$ and $-\theta$, the growing potential terms $0$ and $2\theta-\pi$, and the norm terms $0$ and $\theta$. Multiplication by $e^{i(\pi/2-\theta-\epsilon)}$, with small $\epsilon>0$, gives them all positive real parts. That real part limits both the slopes and the spread of a trial function, so the spectrum is discrete.

Both matrices are symmetric, so $c^TH=Ec^TS$. Differentiate $Hc=ESc$ with respect to $\theta$ and multiply by $c^T$. The terms with $dc/d\theta$ cancel, leaving

$$\frac{dE}{d\theta}=\frac{c^T(H_\theta-ES_\theta)c}{c^TSc},\qquad c^TSc\ne0 .$$

The differentiated matrices have contributions beyond the hinge alone:

$$(H_\theta)_{ij}=i\int_R\left[-\frac Cq\varphi_i'\varphi_j'+q(V_0-FR-2Fyq)\varphi_i\varphi_j\right]dx,\quad (S_\theta)_{ij}=i\int_R q\varphi_i\varphi_j\,dx.$$

An error $\delta$ in the vector enters the energy at second order. In $(c+\delta)^T(H-ES)(c+\delta)$ all terms containing $c$ vanish, so

$$\frac{(c+\delta)^TH(c+\delta)}{(c+\delta)^TS(c+\delta)}-E=\frac{\delta^T(H-ES)\delta}{(c+\delta)^TS(c+\delta)}.$$

This is stationarity, not a minimum: the error is complex and has no fixed sign.

The general procedure is as follows.

1. Choose a hinge, a box and a basis; solve $Hc=ESc$ over a range of angles.
2. Find where $|dE/d\theta|$ is smallest.
3. Enlarge the basis until the energy is constant over an interval of angles; then lengthen the box.
4. Among the stationary eigenvalues, take the one connected to the field-free level of interest; a well may hold several.

## A well at 0.08 MV/cm

Take $m=0.05\,m_e$, $L=8$ nm and $V_0=0.15$ eV, so $C=0.7620$ eV nm². The field gives $F=0.0080$ eV/nm.

Without field, the even state is $B\cos kx$ inside and decays as $e^{-\kappa|x|}$ outside, with $k\tan(kL/2)=\kappa$ and $k^2+\kappa^2=V_0/C$. The level is at 46.06 meV and $\kappa=0.3693$ nm⁻¹.

The basis consists of polynomials of degree $p$ on four intervals with boundaries at $-34,-4,4,12$ and $72$ nm, which gives $4p-1$ functions. The hinge is at 12 nm. For 21 angles from 0.10 to 1.10 rad, the angle of smallest slope gives:

| $p$ | $\theta$ (rad) | slope (eV/rad) | $\Gamma$ (meV) | error (eV) |
|---|---|---|---|---|
| 6 | 0.90 | 3.2e-7 | 0.58253 | 2.3e-5 |
| 8 | 0.95 | 8.0e-6 | 0.57562 | 1.4e-6 |
| 12 | 0.95 | 1.7e-8 | 0.57311 | 3.1e-9 |
| 16 | 0.95 | 4.8e-12 | 0.57310 | 1.7e-12 |

The error is the modulus of the difference from the Airy pole, $E_r=41.184$ meV and $\Gamma=0.57310$ meV. Degree 6 has a smaller slope than degree 8 but a larger error. A single small slope is therefore no error estimate; the plateau is needed. Between 0.4 and 0.9 rad the largest departure from the mean falls from $1.8\times10^{-5}$ eV at degree 6 to $5\times10^{-14}$ eV at degree 24.

Basis convergence alone can also mislead. If the rotated part is shortened from 60 to 20 nm, going from degree 24 to 32 at 0.3 rad changes the energy by less than $10^{-15}$ eV. Yet turning from 0.3 to 0.9 rad at degree 32 changes it by $3.6\times10^{-6}$ eV, or 0.6% of $\Gamma$. The basis has converged to the wrong problem, one with a reflecting wall.

The wall also produces eigenvalues of its own. At distance $u$ from the end of a rotated part of length $Y$, the equation is $-Cq^{-2}\psi''+(E_w+Fqu)\psi=E\psi$, with $E_w=V_0-F(R+Yq)$. Put $t=\beta qu$. Then $-Cq^{-2}d^2/du^2=-C\beta^2d^2/dt^2$ and $Fqu=(F/\beta)t$; since $C\beta^2=F/\beta$, the phase cancels. For $\theta<\pi/3$ the solution $\mathrm{Ai}$ decays away from the wall, and states confined there have $E=E_w+|a_n|F/\beta$, where $a_n$ are the zeros of Ai. Their imaginary part is $-FY\sin\theta$, which moves with the angle. At 0.5 rad and $Y=60$ nm it is $-0.23$ eV.

At degree 32 and 0.5 rad, the window from $-0.6$ to 0.3 eV in the real part and from $-0.6$ to 0.02 eV in the imaginary part holds 4 eigenvalues that move by less than $10^{-7}$ eV/rad, called stationary here, and 15 that move by more than $10^{-3}$ eV/rad, called moving; those in between are not classified. The highest moving one has imaginary part $-0.227$ eV, near the estimate. Its speed, 0.23 eV/rad on average over a turn of 0.01 rad, is about half the predicted $FY=0.48$ eV/rad, so confinement at the wall does not describe it fully. All four stationary eigenvalues lie within $10^{-7}$ eV of an Airy pole by a Newton estimate; the moving ones are at least $4.6\times10^{-3}$ eV away. A second stationary value, $0.267-0.010i$ eV, is a resonance too, but above the barrier. Continuity with the 46.06 meV level selects the one at 41.18 meV.

The lifetime is

$$\tau=\frac\hbar\Gamma=\frac{6.582\times10^{-16}\ \text{eV s}}{5.731\times10^{-4}\ \text{eV}}=1.15\ \text{ps}.$$

At 0.04, 0.06 and 0.10 MV/cm it is 556, 8.6 and 0.355 ps.

## Does the width give the decay in time?

This can be answered with real energies. For real $E$ the downhill wave is $N(a\mathrm{Ai}+b\mathrm{Bi})$, a standing wave of squared amplitude $N^2(a^2+b^2)/(\pi\sqrt\sigma)$. Normalisation to $\delta(E-E')$ requires a squared amplitude $2/(\pi\hbar v)$: with $d\eta=dx/(\hbar v)$ the phases of two such waves separate as $(E-E')\eta$, and $(2/\pi)\int\sin\sin\,d\eta$ gives the delta function. Here $\hbar v=2C\beta\sqrt\sigma$, so

$$N^2=\frac1{C\beta(a^2+b^2)} .$$

The squared overlap of these states with the field-free bound state is its spectral density $\rho(E)$. Since $a^2+b^2=(a-ib)(a+ib)$, it vanishes at $E_r\mp i\Gamma/2$. Near a narrow resonance, where the overlap in the numerator varies little, $\rho$ is therefore approximately proportional to $1/[(E-E_r)^2+\Gamma^2/4]$, and its Fourier transform, the survival amplitude, decays as $e^{-\Gamma t/2\hbar}$. At 0.10 MV/cm the computed density integrates to 1.00000, and the survival probability between two and four lifetimes decays at 1.00000 times $\Gamma/\hbar$.

## The weak-field limit

Normalising the field-free state gives

$$1=B^2\left[\frac L2+\frac{\sin kL}{2k}+\frac{\cos^2(kL/2)}\kappa\right].$$

From $k\tan(kL/2)=\kappa$, the middle term is $\kappa\cos^2(kL/2)/k^2$, and $\cos^2(kL/2)=k^2/(k^2+\kappa^2)$. The last two terms add to $1/\kappa$. The density at the edge is thus $A^2=\cos^2(kL/2)/(L/2+1/\kappa)=0.04578$ nm⁻¹.

Let $C\kappa_e^2=V_0-E_r-FL/2$ be the barrier at the exit edge, where $\xi_e=\kappa_e^2/\beta^2$. For a thick barrier the outgoing solution there is $\mathrm{Bi}\approx\pi^{-1/2}\xi_e^{-1/4}e^{2\xi_e^{3/2}/3}$, while outside its squared modulus is $1/(\pi\sqrt\sigma)$. Scaling the edge density to $A^2$ makes the outside density $A^2\sqrt{\xi_e/\sigma}\,e^{-4\xi_e^{3/2}/3}$. Multiply by $\hbar v=2C\beta\sqrt\sigma$ to obtain $\hbar$ times the escaping flux; with $\beta\sqrt{\xi_e}=\kappa_e$ and $\xi_e^{3/2}=C\kappa_e^3/F$,

$$\Gamma\approx2C\kappa_eA^2\exp\left(-\frac{4C\kappa_e^3}{3F}\right).$$

The true width divided by this formula is 1.034, 1.068 and 1.136 at 0.005, 0.010 and 0.020 MV/cm. The excess roughly doubles with the field, consistent with a limit of one. At 0.08 MV/cm the barrier is 76.8 meV, so $\kappa_e=0.3175$ nm⁻¹, the prefactor is 0.0222 eV and the exponent $-4.06$. The formula gives 0.38 meV, and the true width is 1.51 times this value, so at this field the formula is only a rough guide.

## What a real modulator changes

The parameters are rough values for the conduction-band well of an InGaAsP modulator. With several wells in a row, the well is not isolated. The tunnel length is 9.6 nm, longer than a barrier of 8 nm between wells; adding one downhill well behind such a barrier shortens the lifetime to 0.31 ps. This value is sensitive to the geometry: one well behind a barrier of 6, 10 or 12 nm gives 0.13, 0.87 or 2.0 ps, and two or three downhill wells behind 8 nm barriers give 0.63 and 0.73 ps. A barrier mass of $0.07\,m_e$ instead lengthens it to 3.5 ps, and constant mass factors for band nonparabolicity, with equal band-edge masses in well and barrier, give 0.93 ps. The hole's attraction, treated as a deepening of the level by one to four bulk exciton Rydbergs of 3.6 meV, lengthens it by a factor of 1.3 to 3.2. At 300 K, the one-way flux of a classical gas in a well of width $L$, with the 76.8 meV barrier counted from the quantised level, gives an escape time of 1.3 ps (a purely classical gas, spread over the tilted floor of the well, gives 8 ps); counting the states of the quantised level instead gives $(h/k_BT)e^{E_b/k_BT}=3.1$ ps, with $E_b$ the barrier. The estimates spread from about 1 to 8 ps, so thermal escape is not negligible beside tunnelling, but its share is uncertain. Interband tunnelling, with an estimated exponent of 88, is negligible. For the assumed depth of 0.15 eV and barriers of 8 nm between wells, these changes taken one at a time leave tunnelling lifetimes between about 0.3 and 4 ps. They can also compound: in an isolated well, the heavier barrier mass and the strongest attraction together lengthen the lifetime more than twelvefold, to 14 ps, since the heavier barrier also makes the width more sensitive to the level. The model therefore supports an order-of-magnitude estimate, not the third digit of 1.15 ps. A shallower well empties much faster: a depth of 0.10 eV gives about 0.1 ps. Such a depth is realistic: lattice-matched InGaAsP puts roughly 40% of the gap difference into the conduction band, so the gaps of 0.85 and 1.10 eV used for nonparabolicity correspond to about 0.10 eV rather than 0.15 eV. The hole, which must also leave the well, is not treated here. The numerical output below lists the values used.

## Numbers as computed

```
mass 0.05 m_e, width 8.0 nm, depth 0.15 eV
C = hbar^2/2m = 0.76200 eV nm^2
field 0.08 MV/cm = 0.0080 eV/nm
field-free level 46.0621 meV, decay 0.3693 1/nm
edge density A^2 = 0.04578 1/nm
Airy pole: E_r 41.184345 meV, Gamma 0.5731005 meV
degree size best_angle(rad) |dE/dangle|(eV/rad) Gamma(meV)
  6   23 0.90 3.2e-07 0.5825328
  8   31 0.95 8.0e-06 0.5756174
 12   47 0.95 1.7e-08 0.5731064
 16   63 0.95 4.8e-12 0.5731005
 24   95 0.90 4.3e-18 0.5731005
 32  127 0.80 9.1e-19 0.5731005
degree: plateau spread, error at best angle, median error (eV)
  6: 1.8e-05 2.3e-05 2.6e-05
  8: 9.8e-06 1.4e-06 3.3e-06
 12: 3.5e-07 3.1e-09 3.2e-08
 16: 5.4e-09 1.7e-12 1.5e-10
 24: 5.2e-14 7.6e-17 2.2e-16
 32: 2.1e-17 3.6e-16 3.6e-16
largest basis, angle(rad): Gamma(meV)
  0.1: 0.5731524
  0.2: 0.5731005
  0.4: 0.5731005
  0.8: 0.5731005
change with hinge 12->20 nm, longer box: 3.5e-16 eV
20 nm box: basis change 4.5e-16 eV, angle change 3.6e-06 eV
eigenvalues in window: 4 stationary, 15 moving
  distance to a pole: stationary <= 9.7e-08, moving >= 4.6e-03 eV
  stationary 0.04118 -0.00029i eV
  stationary 0.26723 -0.01004i eV
  moving -0.0031 -0.2269i eV, 0.23 eV/rad
field(MV/cm): E_r(meV) Gamma(meV) lifetime(ps)
  0.04: 44.9243 0.001184 556.0132
  0.06: 43.4093 0.076212 8.6366
  0.08: 41.1843 0.573100 1.1485
  0.10: 38.3749 1.854318 0.3550
true/weak-field width at 0.005 MV/cm: 1.0338
true/weak-field width at 0.010 MV/cm: 1.0679
true/weak-field width at 0.020 MV/cm: 1.1364
true/weak-field width at 0.08 MV/cm: 1.5072
0.10 MV/cm: spectral sum 1.00000, decay rate/Gamma 1.00000
MAIN: Gamma 0.57310 meV, lifetime 1.1485 ps
barrier at exit edge 76.82 meV, tunnel length 9.60 nm
thermionic escape time at 300 K: 1.30 ps
barrier mass 0.07 m_e: lifetime 3.545 ps
nonparabolic, gaps 0.85/1.1 eV, mass factors 1.054/0.906:
  lifetime 0.928 ps
second well after 8.0 nm: lifetime 0.311 ps
exciton Rydberg 3.62 meV (mass 0.045, eps 13.0);
  lifetime factor 1.33 (bulk) to 3.16 (2D)
interband tunnelling exponent: 88.1
```
